# When Saturated Phonons Give a Glass Its Thermal Conductivity Plateau: a program that tests the result

```python
"""Why the thermal conductivity of a glass has a plateau.

Result under test: for three Debye branches of speed v and
    1/path = a*w*(1 + (w/wc)**(n-1)),
the conductivity is K0*J(t), t = kB*T/(hbar*wc), and levels off only if n > 3:
    J(infinity) = (pi/m)/sin(2*pi/m),  m = n-1.
More than half of the saturated heat flows below wc only if n > 5.
For the conductivity to stay level on further heating in this model, the
coefficient a must be independent of temperature; fast relaxation of tunnelling
systems can provide this, resonant absorption alone cannot.
Symbols: w angular frequency, wc crossover, u = w/wc, x = hbar*w/(kB*T),
C tunnelling strength, gamma deformation energy, rho mass density.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e as charge, pi
from scipy.integrate import quad, trapezoid
from scipy.special import zeta

# Round parameters, in the rough regime of vitreous silica
v = 4000.0
C = 3.0e-4
fc = 0.1e12
rho = 2200.0
gamma = 1.0 * charge
atom_density = 6.6e28
path_min = 0.3e-9
v_long, v_trans = 5900.0, 3700.0
sample_size = 1.0e-3
T0 = 10.0

wc = 2 * pi * fc
theta_c = hbar * wc / kB
a = pi * C / (2 * v)
K0 = kB * wc**2 / (2 * pi**2 * v**2 * a)
path_linear = 1 / (a * wc)
t0 = T0 / theta_c

# Logarithmic frequency grid for smooth integrals from zero to infinity
STEP = 0.01
U = np.exp(np.arange(-20.0, 40.0, STEP))


def saturation(x):
    """Heat capacity of one mode divided by kB."""
    half = np.minimum(np.asarray(x) / 2, 300.0)
    return (half / np.sinh(half))**2


def integrand(t, n):
    weight = 1.0 if np.isinf(t) else saturation(U / t)
    return U**2 / (1 + U**(n - 1)) * weight


def J(t, n):
    return STEP * np.sum(integrand(t, n))


def share_below(t, n):
    """Share of the heat carried below the crossover."""
    def f(u):
        weight = 1.0 if np.isinf(t) else float(saturation(max(u, 1e-12) / t))
        return u / (1 + u**(n - 1)) * weight
    return quad(f, 0, 1, epsabs=1e-12)[0] / J(t, n)


def slope(t, n):
    d = 0.01
    return np.log(J(t * np.exp(d), n) / J(t * np.exp(-d), n)) / (2 * d)


# Kinetic integral and prefactor against an explicit wavevector sum
T_sum = 0.5 * theta_c
dk = 0.1 * wc / v
axis = (np.arange(120) + 0.5) * dk
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij", sparse=True)
k_abs = np.sqrt(kx**2 + ky**2 + kz**2)
w_sum = v * k_abs
dT = 1e-4 * T_sum
bose_hi = 1 / np.expm1(hbar * w_sum / (kB * (T_sum + dT)))
bose_lo = 1 / np.expm1(hbar * w_sum / (kB * (T_sum - dT)))
lifetime = 1 / (v * a * w_sum * (1 + (w_sum / wc)**3))
terms = hbar * w_sum * (bose_hi - bose_lo) / (2 * dT)
terms = terms * (v * kx / k_abs)**2 * lifetime
kappa_sum = 3 * 8 * dk**3 / (2 * pi)**3 * np.sum(terms)
kappa_integral = K0 * J(0.5, 4)
# The tolerance covers the grid error at the integrable 1/k singularity
assert abs(kappa_sum / kappa_integral - 1) < 5e-3
del k_abs, w_sum, bose_hi, bose_lo, lifetime, terms

# Low-temperature law, saturated values, and growth when the rise is too weak
assert abs(J(0.01, 4) / (6 * zeta(3) * 0.01**2) - 1) < 1e-3
for n in (4, 5, 6, 8):
    m = n - 1
    assert abs(J(np.inf, n) / ((pi / m) / np.sin(2 * pi / m)) - 1) < 1e-8
assert abs(J(2000.0, 2) / J(1000.0, 2) - 2) < 0.02
assert abs(J(1000.0, 3) - J(100.0, 3) - np.log(10)) < 0.01

# Share of saturated heat below the crossover
assert abs(share_below(np.inf, 5) - 0.5) < 1e-8
assert share_below(np.inf, 4.5) < 0.5 < share_below(np.inf, 5.5)

# Approach to saturation


def rayleigh_approach(t):
    return 1 - 3 * np.sqrt(3) / (4 * pi * t) + 1 / (12 * t**2)


ratio0 = J(t0, 4) / J(np.inf, 4)
assert abs(J(10.0, 4) / J(np.inf, 4) - rayleigh_approach(10.0)) < 1e-5
assert abs(ratio0 - rayleigh_approach(t0)) < 3e-3
deficit = 1 - J(100.0, 6) / J(np.inf, 6)
deficit_law = np.sin(2 * pi / 5) / (12 * 100.0**2 * np.sin(4 * pi / 5))
assert abs(deficit / deficit_law - 1) < 0.02

# Steepness as the cause of the plateau
slopes = {n: slope(t0, n) for n in (2, 4, 6)}
assert slopes[2] > 1 > slopes[4] > slopes[6] > 0


def J_resonant(t):
    """Tunnelling systems absorb resonantly but do not relax."""
    f = U**3 * saturation(U / t) / (2 * U * np.tanh(U / (2 * t)) + U**4)
    return STEP * np.sum(f)


assert abs(J_resonant(100.0) / (pi / 2 * np.sqrt(100.0)) - 1) < 0.01


def splitting_integral(w_tau):
    """Relaxation loss averaged over tunnel splittings at fixed energy."""
    z = np.sqrt(1 - 1j * np.maximum(w_tau, 1e-14))
    return (2 * z * np.arctanh(1 / z)).imag


for w_tau in (0.05, 0.7, 5.0):
    direct = quad(lambda r: 2 * np.sqrt(1 - r * r) / r
                  * (w_tau / r**2) / (1 + (w_tau / r**2)**2),
                  0, 1, epsabs=1e-10, limit=200)[0]
    assert abs(direct / splitting_integral(w_tau) - 1) < 1e-6

rate_constant = 3 * gamma**2 / (2 * pi * rho * hbar**4 * v**5)
E_STEP = 0.1
energy = (np.arange(400) + 0.5) * E_STEP
energy_weight = E_STEP / 2 / np.cosh(energy / 2)**2


def tunnelling_factor(u, T):
    """Tunnelling scattering divided by its fully relaxed value a*w."""
    u = np.atleast_1d(u)
    rate = rate_constant * (kB * T)**3 * energy**3 / np.tanh(energy / 2)
    w_tau = u[:, None] * wc / rate[None, :]
    relaxation = splitting_integral(w_tau) @ energy_weight
    resonance = pi * np.tanh(u * theta_c / (2 * T))
    return 2 / pi * (resonance + relaxation)


assert abs(tunnelling_factor(0.01, 300.0)[0] - 1) < 0.02
assert abs(tunnelling_factor(1.0, 0.05)[0] - 2) < 0.02

# Extended model: finite relaxation rate and diffusive vibrations
w_debye = v * (6 * pi**2 * atom_density)**(1 / 3)
u_debye = w_debye / wc
LOG_U = np.linspace(-10, np.log(u_debye), 500)
UF = np.exp(LOG_U)


def kappa_tunnelling(T):
    f = UF**3 * saturation(UF * theta_c / T)
    f = f / (UF * tunnelling_factor(UF, T) + UF**4)
    return K0 * trapezoid(f, LOG_U)


def kappa_diffusive(T):
    f = UF**3 * saturation(UF * theta_c / T)
    return (kB * wc**3 * path_min / (2 * pi**2 * v**2)
            * trapezoid(f, LOG_U))


def kappa_extended(T):
    return kappa_tunnelling(T) + kappa_diffusive(T)


slope_full = np.log(kappa_tunnelling(20.0) / kappa_tunnelling(10.0)) / np.log(2)
slope_res = np.log(J_resonant(2 * t0) / J_resonant(t0)) / np.log(2)
assert slope_full < 0.5 * slope_res

T_scan = np.geomspace(2.0, 100.0, 50)
kappa_scan = np.array([kappa_extended(T) for T in T_scan])
slope_scan = np.gradient(np.log(kappa_scan), np.log(T_scan))
flat = int(np.argmin(slope_scan))
assert 5 < T_scan[flat] < 40 and slope_scan[flat] < 0.35

# Which phonons carry the heat in the worked example
heat = integrand(t0, 4)
heat_sum = (np.cumsum(heat) - heat / 2) / np.sum(heat)
capacity = U**3 * saturation(U / t0) * (U <= u_debye)
capacity_sum = (np.cumsum(capacity) - capacity / 2) / np.sum(capacity)
u50, u90 = np.exp(np.interp([0.5, 0.9], heat_sum, np.log(U)))
capacity90 = np.interp(np.log(u90), np.log(U), capacity_sum)
assert capacity90 < 0.5

# Frequency where the mean free path equals half a wavelength
u_wave = (path_linear * wc / (pi * v) - 1)**(1 / 3)
heat_beyond = 1 - np.interp(np.log(u_wave), np.log(U), heat_sum)

boundary = U**3 * saturation(U / t0) / (U + U**4 + path_linear / sample_size)
boundary_ratio = STEP * np.sum(boundary) / J(t0, 4)
speed_ratio = v * (1 / v_long + 2 / v_trans) / 3

print(f"sound speed {v:.0f} m/s; tunnelling strength C {C:.1e}")
print(f"crossover frequency {fc/1e12:.2f} THz")
print(f"crossover temperature hbar*wc/kB {theta_c:.3f} K")
print(f"example temperature {T0:.1f} K; t {t0:.3f}")
print(f"path at fc, linear scattering only {path_linear*1e6:.2f} um")
print(f"path at fc, all scattering {path_linear*1e6/2:.2f} um")
print(f"prefactor K0 {K0:.4f} W/(m K)")
print(f"wavevector sum / integral at t=0.5: {kappa_sum/kappa_integral:.5f}")
print(f"saturated J, n=4: {J(np.inf, 4):.4f}")
print(f"saturated conductivity, n=4: {K0*J(np.inf, 4):.4f} W/(m K)")
print(f"conductivity at 10 K, n=4: {K0*J(t0, 4):.4f} W/(m K)")
print(f"ratio to saturated value: {ratio0:.4f}")
print(f"same ratio from expansion: {rayleigh_approach(t0):.4f}")
for n in (4, 5, 6):
    print(f"n={n}: saturated heat share below fc {share_below(np.inf, n):.4f}")
for n in (2, 4, 6):
    print(f"n={n}, 10 K: kappa {K0*J(t0, n):.4f} W/(m K), "
          f"exponent {slopes[n]:.3f}, share below fc {share_below(t0, n):.3f}")
print(f"half of heat at 10 K below {u50*fc/1e12:.3f} THz")
print(f"mode saturation at that frequency {float(saturation(u50/t0)):.3f}")
print(f"90% of heat at 10 K below {u90*fc/1e12:.3f} THz")
print(f"mode saturation at that frequency {float(saturation(u90/t0)):.3f}")
print(f"mode saturation at fc, 10 K: {float(saturation(1/t0)):.3f}")
print(f"heat capacity share of the 90% carriers {capacity90:.4f}")
print(f"exponent 10-20 K, resonance only {slope_res:.3f}")
print(f"exponent 10-20 K, with relaxation {slope_full:.3f}")
print(f"density {rho:.0f} kg/m3; deformation energy {gamma/charge:.1f} eV")
print(f"tunnelling factor at fc, 10 K: {tunnelling_factor(1.0, T0)[0]:.3f}")
print(f"full tunnelling / simple kappa, 10 K: "
      f"{kappa_tunnelling(T0)/(K0*J(t0, 4)):.3f}")
print(f"atom density {atom_density/1e6:.1e} cm^-3")
print(f"Debye temperature {hbar*w_debye/kB:.1f} K")
print(f"minimum path {path_min*1e9:.1f} nm")
print(f"diffusive kappa at 10 K {kappa_diffusive(T0):.6f} W/(m K)")
print(f"path = half wavelength at {u_wave*fc/1e12:.3f} THz")
print(f"simple-model heat above it at 10 K {heat_beyond:.4f}")
print(f"speeds L, T: {v_long:.0f}, {v_trans:.0f} m/s")
print(f"two-speed / one-speed kappa, fixed C and fc: {speed_ratio:.3f}")
print(f"kappa ratio with {sample_size*1e3:.0f} mm boundary {boundary_ratio:.5f}")
print("T (K); simple; extended; diffusive part, W/(m K)")
for T in (1, 2, 5, 10, 20, 30, 50, 100):
    print(f"{T:3d}; {K0*J(T/theta_c, 4):.4f}; "
          f"{kappa_extended(T):.4f}; {kappa_diffusive(T):.4f}")
print(f"extended curve, flattest point of coarse scan {T_scan[flat]:.1f} K")
print(f"local exponent there {slope_scan[flat]:.3f}")
print("PASS")
```

Running it gives:

```
sound speed 4000 m/s; tunnelling strength C 3.0e-04
crossover frequency 0.10 THz
crossover temperature hbar*wc/kB 4.799 K
example temperature 10.0 K; t 2.084
path at fc, linear scattering only 13.51 um
path at fc, all scattering 6.75 um
prefactor K0 0.1465 W/(m K)
wavevector sum / integral at t=0.5: 0.99883
saturated J, n=4: 1.2092
saturated conductivity, n=4: 0.1771 W/(m K)
conductivity at 10 K, n=4: 0.1453 W/(m K)
ratio to saturated value: 0.8203
same ratio from expansion: 0.8207
n=4: saturated heat share below fc 0.3089
n=5: saturated heat share below fc 0.5000
n=6: saturated heat share below fc 0.6159
n=2, 10 K: kappa 0.7214 W/(m K), exponent 1.223, share below fc 0.062
n=4, 10 K: kappa 0.1453 W/(m K), exponent 0.197, share below fc 0.373
n=6, 10 K: kappa 0.0942 W/(m K), exponent 0.050, share below fc 0.627
half of heat at 10 K below 0.128 THz
mode saturation at that frequency 0.969
90% of heat at 10 K below 0.366 THz
mode saturation at that frequency 0.778
mode saturation at fc, 10 K: 0.981
heat capacity share of the 90% carriers 0.0599
exponent 10-20 K, resonance only 0.590
exponent 10-20 K, with relaxation 0.041
density 2200 kg/m3; deformation energy 1.0 eV
tunnelling factor at fc, 10 K: 0.768
full tunnelling / simple kappa, 10 K: 1.148
atom density 6.6e+22 cm^-3
Debye temperature 481.3 K
minimum path 0.3 nm
diffusive kappa at 10 K 0.000764 W/(m K)
path = half wavelength at 0.877 THz
simple-model heat above it at 10 K 0.0073
speeds L, T: 5900, 3700 m/s
two-speed / one-speed kappa, fixed C and fc: 0.947
kappa ratio with 1 mm boundary 0.98981
T (K); simple; extended; diffusive part, W/(m K)
  1; 0.0319; 0.0256; 0.0000
  2; 0.0691; 0.0672; 0.0000
  5; 0.1196; 0.1402; 0.0001
 10; 0.1453; 0.1676; 0.0008
 20; 0.1604; 0.1778; 0.0061
 30; 0.1658; 0.1928; 0.0206
 50; 0.1702; 0.2651; 0.0923
100; 0.1737; 0.6019; 0.4280
extended curve, flattest point of coarse scan 14.7 K
local exponent there 0.072
PASS
```
